# Feynman-gauge ladder error in atoms and its repair by crossed diagrams, part 2

Two charges $\mp e$ with masses $m_1,m_2$ form a weakly bound atom. In Feynman gauge the ladder (uncrossed photon exchanges) shifts the ground state at order $\alpha^3$. Which diagrams repair this, and why is Coulomb gauge free of it? A program checks the results.

Units are $\hbar=c=1$, $e^2=4\pi\alpha=-e_1e_2$. The reduced mass is $\mu$, $\mathbf r=\mathbf r_1-\mathbf r_2$, $v\sim\alpha$ is the charges' speed, and $H=H_0-U$, $H_0=p_1^2/2m_1+p_2^2/2m_2$, $U=\alpha/r$. The 1S state $\psi$ has $E=-\mu\alpha^2/2$; $T=H_0-E$, $u=2\mu\alpha^3/\pi$, $L=\ln(1/\alpha)$. Atomic units are $1/\mu\alpha$ for length, $\mu\alpha^2$ for energy.

One scalar ($A^0$) photon, with vertices $A=e^{i\mathbf k\cdot\mathbf r_1}$, $B=e^{-i\mathbf k\cdot\mathbf r_2}$, gives
$$\Delta E=-4\pi\alpha\int\!\frac{d^3k}{(2\pi)^3\,2k}\,\langle AGB+BGA\rangle,\qquad G=\frac{1}{k+H_{\rm int}-E}.\tag{1}$$
$H_{\rm int}$ governs the pair in flight; $G\to1/k$ gives $-\langle U\rangle$. The ladder has $H_{\rm int}=H_0$, $G=G_0=1/(k+T)$, and the shift (bar: average over directions of $\mathbf k$)
$$\Delta E_1=\frac{\alpha}{\pi}\int_0^\infty\!dk\,\overline{\Big\langle A\frac{T}{k+T}B+B\frac{T}{k+T}A\Big\rangle},\tag{2}$$
whereas for the full $H$
$$\langle A(H-E)B+B(H-E)A\rangle=\langle[A,[H,B]]\rangle=0.\tag{3}$$

A cut $\mu\alpha^2\ll\Lambda\ll\mu\alpha$ separates hard photons ($k_h=k/\mu\alpha$),
$$\Delta E_1^{\rm hard}=u\int_{\Lambda_h}^\infty\frac{dk_h}{k_h}\frac{4}{4+k_h^2}=\frac u2\ln\frac{4+\Lambda_h^2}{\Lambda_h^2}\to u\,(\ln2-\ln\Lambda_h),\qquad\Lambda_h=\frac{\Lambda}{\mu\alpha},\tag{4}$$
from soft ones, with $A,B\to1$, $k$ in $\mu\alpha^2$, $\Lambda_s=\Lambda/\mu\alpha^2$, $\kappa^2=1+2k$. There $G_0\psi$ has radial function
$$\chi=\frac2k\,re^{-r}-\frac{2}{k^2}\left(e^{-r}-e^{-\kappa r}\right),\tag{5}$$
and, with $F_0=\langle G_0\rangle$, $u\int_0^{\Lambda_s}(1-kF_0)\,dk$ is
$$\Delta E_1^{\rm soft}=u\left(\ln\Lambda_s+\tfrac12-\ln2\right).\tag{6}$$
Together,
$$\Delta E_1=u\left(L+\tfrac12\right).\tag{7}$$

Two hard photons overlapping in time, crossed or not, give the potential ($j_0(x)=\sin x/x$, photon energies $\omega_a,\omega_b$)
$$-(4\pi\alpha)^2\!\iint\!\frac{d^3k_a\,d^3k_b}{(2\pi)^6}\frac{e^{i(\mathbf k_a+\mathbf k_b)\cdot\mathbf r}}{\omega_a^3\,\omega_b^2}=-\frac{2\alpha}{\pi}\,U\!\int\!\frac{dk}{k}\,j_0(kr),\tag{8}$$
whose expectation value is minus (4). Its uncrossed part, the stretched box, gives $-u\ln2$, so
$$\Delta E_{\rm ladder}=u\left[\ln\frac{1}{2\alpha}+\frac12\right].\tag{9}$$

For equal masses $m=1$ and bound-state mass $M$, the covariant ladder reduces to an equation for a weight function $g(z)$,
$$-(1-z^2)\,g''=\frac{\lambda g}{\varepsilon^2+\eta^2z^2},\qquad g(\pm1)=0,\tag{10}$$
with $\lambda=\alpha/\pi$, $\varepsilon^2=1-M^2/4$, $\eta=M/2$. It confirms (9) up to dropped terms of order $\alpha L^2u$.

## The crossed diagrams

Restore the attraction during the flight. Since $G^{-1}=k+T-U$, $G=\sum_nG_0(UG_0)^n$, and by (1) the term with $n$ Coulomb rungs inside the flight is
$$\Delta E^{(n)}=-\frac\alpha\pi\int\! k\,dk\,\overline{\langle A\,G_0(UG_0)^nB+B\,G_0(UG_0)^nA\rangle}.$$
In the soft region this is $-u\int k\,F_n\,dk$ with $F_n=\langle G_0(UG_0)^n\rangle$ in atomic units.

*One rung.* The hard part is (8), $-u(\ln2-\ln\Lambda_h)$. For the soft part $F_1=\int\chi^2dr/r$. With (5), $\int re^{-2r}dr=\tfrac14$, $\int e^{-r}(e^{-r}-e^{-\kappa r})dr=\frac{\kappa-1}{2(\kappa+1)}$, and the Frullani integral $\int(e^{-ar}-e^{-br})dr/r=\ln(b/a)$ applied twice to $(e^{-r}-e^{-\kappa r})^2$,
$$F_1=\frac1{k^2}-\frac{4(\kappa-1)}{k^3(\kappa+1)}+\frac{4\ell}{k^4},\qquad\ell=\ln\frac{(1+\kappa)^2}{4\kappa}.$$
In terms of $\kappa$,
$$kF_1\,dk=\Big[\frac{2\kappa}{\kappa^2-1}-\frac{16\kappa}{(\kappa-1)(\kappa+1)^3}+\frac{32\kappa\,\ell}{(\kappa^2-1)^3}\Big]d\kappa .$$
Integrate the last term by parts, with antiderivative $-8/(\kappa^2-1)^2$ and $\ell'=(\kappa-1)/[\kappa(\kappa+1)]$. The boundary term vanishes at infinity; near $\kappa=1$, $\ell\simeq(\kappa-1)^2/4$ and $(\kappa^2-1)^2\simeq4(\kappa-1)^2$, so the lower limit contributes $+8/16=\tfrac12$. The remainder $8/[\kappa(\kappa-1)(\kappa+1)^3]$ joins the other two terms over that common denominator, with numerator $2\kappa^2(\kappa+1)^2-16\kappa^2+8=(\kappa-1)(2\kappa^3+6\kappa^2-8\kappa-8)$. Partial fractions in $y=\kappa+1$ give $-8/\kappa+10/y+10/y^2-4/y^3$, whose integral from 1 to $K$ is $2\ln K-10\ln2+5-\tfrac12$. Adding the boundary term and using $2\ln K=\ln\Lambda_s+\ln2$,
$$\int_0^{\Lambda_s}\!kF_1\,dk=\ln\Lambda_s+d_1,\qquad d_1=5-9\ln2 .$$
So $\Delta E^{(1)}=-u(L+d_1+\ln2)$. By (8) this contains the stretched box, $-u\ln2$, already counted in the ladder. Removing it leaves the crossed box:
$$\Delta E_{\rm crossed}=-u\,(L+5-9\ln2).\tag{11}$$
The sum of (9) and (11) is $u(\tfrac12-\ln2-5+9\ln2)=u(8\ln2-\tfrac92)$. The crossed box cancels the logarithm, but a term of order $\mu\alpha^3$ remains.

*More rungs.* For $k\sim\mu\alpha^2$ the product $UG_0$ is of order one: the photon is in flight for an orbital time, and every $n$ contributes at the same order. To evaluate $F_n$, use Coulomb Sturmians, the S-wave solutions of $(T+k)\varphi_N=N\kappa\,U\varphi_N$, $N=1,2,\dots$; these are hydrogenic functions for charge $N\kappa$, whose level $N$ lies at $-\kappa^2/2$. The functions $U^{1/2}\varphi_N$ are the eigenfunctions of the compact symmetric operator $U^{1/2}G_0U^{1/2}$, with eigenvalues $1/N\kappa$. Normalized by $\langle\varphi_N|U|\varphi_{N'}\rangle=\delta_{NN'}$ they give $G_0=\sum_N|\varphi_N\rangle\langle\varphi_N|/N\kappa$ and
$$F_n=\sum_N(N\kappa)^{-(n+1)}O_N^2,\qquad O_N=\langle\psi|\varphi_N\rangle .$$
The radial functions are $2\kappa re^{-\kappa r}L^1_{N-1}(2\kappa r)/\sqrt N$. The generating function $\sum_jL^1_j(x)w^j=(1-w)^{-2}e^{-xw/(1-w)}$ and $\int r^2e^{-cr}dr=2/c^3$ turn $\sum_N\sqrt N\,O_Nw^{N-1}$ into $8\kappa(1-w)/[(1+\kappa)^3(1+\sigma w)^3]$, $\sigma=\frac{\kappa-1}{\kappa+1}$, and the binomial series gives
$$|O_N|=\frac{8\kappa}{(1+\kappa)^3\sqrt N}\Big[\sigma^{N-1}\frac{N(N+1)}2+\sigma^{N-2}\frac{N(N-1)}2\Big].$$
Every $F_n$ is positive and $F_n\le\kappa^{2-n}F_2$. At large $k$, $F_2\to\langle U^2\rangle/k^3=2/k^3$, so for $n\ge2$ the integrals $c_n=\int_0^\infty kF_n\,dk$ converge at the soft scale. There is no hard part and no logarithm, the rungs lie inside a long flight and are all crossed by the photon, and $\Delta E^{(n)}=-uc_n$.

The sum follows from the eigenvalue equation. With $A,B\to1$, $\langle G\rangle=1/k$ exactly, so $k\sum_{n\ge1}F_n=1-kF_0$. Integrating to $\Lambda_s$ and using (6), $d_1+\sum_{n\ge2}c_n=\tfrac12-\ln2$, that is
$$\sum_{n\ge2}c_n=8\ln2-\tfrac92,$$
which removes the remainder. No finite number of crossings is enough, since all $c_n$ are positive. For large $n$ the term $N=1$ dominates, the others being suppressed by $N^{-n}$. With $\nu=1/\kappa$, $k=(1-\nu^2)/2\nu^2$, $|dk|=d\nu/\nu^3$ and $O_1^2=64\nu^4/(1+\nu)^6$, one has $c_n\simeq\int_0^132(1-\nu)\nu^n(1+\nu)^{-5}d\nu$. The weight piles up at $\nu=1$, where $32/(1+\nu)^5=1$, so $c_n\to1/[(n+1)(n+2)]\sim1/n^2$.

The program sums the Sturmian series. It tests the closed form of $F_1$ and the relation $k\langle G\rangle=1$ at $\kappa=2$ and 5, and it tests $d_1=-1.238325$ and $\sum c_n=1.045177$ against the closed forms. It finds $c_2=0.51582$, $c_3=0.17566$, $c_4=0.08890$, $c_5=0.05365$, which add to $0.83403$ and leave $0.21115$ to the terms with $n\ge6$. It also finds $50^2c_{50}=1.0397$, tested to lie within 0.1 of 1.

## Why Coulomb gauge is free of this

The order-$\alpha^3$ cancellation above needs only the scalar photon with the full $H$ in flight: (3) removes the hard part and $\langle G\rangle=1/k$ the soft part. What the scalar photon still leaves carries one velocity factor from each charge and is of order $\mu^3\alpha^4/m_1m_2$, and current conservation makes the longitudinal photon remove it. Feynman gauge also exchanges three spatial polarizations, with the ordinary sign, opposite to that in (1), and vertices $\mathbf j_A=\{\mathbf p_1,A\}/2m_1$, $\mathbf j_B=\{\mathbf p_2,B\}/2m_2$. From $[\mathbf p_2,B]=-\mathbf kB$ follows $[H,B]=-\mathbf k\cdot\mathbf j_B$, and likewise $[H,A]=+\mathbf k\cdot\mathbf j_A$, because $U$ commutes with $A$ and $B$. With $\Delta=H-E$ and $H\psi=E\psi$, this gives $\mathbf k\cdot\mathbf j_B\psi=-\Delta B\psi$ and $\langle\psi|\mathbf k\cdot\mathbf j_A=-\langle\psi|A\Delta$; in the other ordering both signs are plus. The longitudinal photon thus contributes $\langle A\Delta G\Delta B\rangle/k^2$ with the opposite sign. If $H_{\rm int}=H$, then $G=1/(k+\Delta)$ commutes with $\Delta$, and scalar plus longitudinal exchange replace $G$ in (1) by
$$\frac{1}{k+\Delta}-\frac{\Delta^2}{k^2(k+\Delta)}=\frac{k-\Delta}{k^2}=\frac1k-\frac{\Delta}{k^2}.\tag{12}$$
By (3) the $\Delta$ term vanishes between the two orderings. For one photon with any number of Coulomb rungs inside its flight, in this nonrelativistic model, the scalar and longitudinal quanta add up to the instantaneous $-\alpha/r$ for every $k$.

If $H_{\rm int}=H_0$ the chain breaks. Since $H_0\psi=(E+U)\psi$, now $\mathbf k\cdot\mathbf j_B\psi=-(T-U)B\psi$, while $G_0$ contains $T$ alone. The mismatch $UB\psi$ is the rung that was left out. The longitudinal ladder graph cannot compensate (7): its vertices are $\hat{\mathbf k}\cdot\mathbf p/m\sim v$, so it is smaller than the scalar graph by $v^2$.

The program tests both statements on two particles hopping on a ring of 14 sites with attraction $V=-1/(1+\text{distance})$, where bond currents replace $\mathbf j$ and the photon energy $\omega$ is a free parameter. At $\omega=0.8$ (lattice units) $\omega$ times the scalar-plus-longitudinal matrix element is 1.227838 with the full $H$, equal to the instantaneous value $2\langle e^{ikr}\rangle=1.227838$, and 0.657405 with $H_0$. At $\omega=500$ the $H_0$ deviation times $\omega$ is $-1.0770$, within 2% of the leading prediction $-\langle ATB+BTA\rangle=2\langle Ve^{ikr}\rangle=-1.0793$.

In Coulomb gauge $A^0$ obeys Poisson's equation and its propagator is $i/\mathbf k^2$, with no frequency dependence, and there is no longitudinal photon. The sum that Feynman gauge assembles from an infinite set of crossed graphs is there the single exchange. A rung of zero duration has nothing inside it, and two such rungs cannot cross on lines that run forward in time; crossing them needs pair states, with denominators of order $m$. The ladder of these rungs is the Schrödinger equation up to $v^2$ corrections.

Only transverse photons are retarded, and each vertex carries $p/m$. Neglecting retardation, with transverse currents $\mathbf p_\perp/m_1$ and $-\mathbf p_\perp/m_2$, two orderings and denominator $-1/k$, the kernel is $e_1e_2(-1/k^2)(-p_\perp^2/m_1m_2)=-4\pi\alpha\,p_i'(\delta_{ij}-\hat k_i\hat k_j)p_j/(m_1m_2k^2)$. The transform of $4\pi/k^4$ is $-r/2$ up to a constant, since $\nabla^2(r/2)=1/r$, so that of $4\pi(\delta_{ij}-\hat k_i\hat k_j)/k^2$ is $\delta_{ij}/r-\partial_i\partial_jr/2=(\delta_{ij}+\hat r_i\hat r_j)/2r$. In atomic units $\nabla\psi=-\hat{\mathbf r}\psi$, the contraction is $1/r$, and $\langle1/r\rangle=1$:
$$\Delta E_\perp=-\frac{\mu^3\alpha^4}{m_1m_2}.$$
A momentum-space quadrature tests the coefficient, $-1.000000$. This is the spin-independent magnetic piece of the $\alpha^4$ structure, not all of it. Retarding it repeats the counting of (2) to (4) with two extra factors of $v$, giving $\alpha\int(dk/k)\,\langle p\,\Delta\,p\rangle/m_1m_2$, of order $\mu^3\alpha^5L/m_1m_2$. Crossed Coulomb rungs are needed there too, but the analogue of (3), $[p_{1i},[H,p_{2i}]]\propto\nabla^2U$, does not vanish on an S state, so such a term is not removed. The advantage of Coulomb gauge rests on $v\ll1$. For strong coupling or relativistic constituents the transverse graphs are unsuppressed and the matching at $\mu\alpha^2\ll\Lambda\ll\mu\alpha$ has no window.

## Numbers for positronium and hydrogen

With $\alpha=0.007297353$, $L=4.92024$ and $m_e=510999.0$ eV, positronium has $\mu=m_e/2$ and Bohr binding $\mu\alpha^2/2=6.80285$ eV. The unit is $u=(4\alpha/\pi)\times6.80285\ \text{eV}=0.063207$ eV. The pieces are:

- single exchange: $4.92024+0.5=5.4202\,u=0.34260$ eV;
- stretched box: $-0.6931\,u=-0.04381$ eV;
- ladder, the sum of these: $4.7271\,u=0.29879$ eV, or about 72 THz;
- crossed box: $-(4.92024-1.238325)=-3.6819\,u=-0.23272$ eV;
- ladder plus crossed box: $1.0452\,u=0.06606$ eV;
- crossings with $n\ge2$: $-1.0452\,u=-0.06606$ eV.

The total is $5.4202-0.6931-3.6819-1.0452=0$; from the unrounded quadratures its magnitude is about $10^{-7}$ eV. In this sum $L$, the hard constant and the stretched box cancel by construction, so the residue checks only the soft relation $d_1+\sum_{n\ge2}c_n=\tfrac12-\ln2$.

The digits above are those of the order-$\alpha^3$ formulas, kept to display the cancellation. At this order the ladder raises the level by about 0.044 of the Bohr binding. The transverse term is $-m_e\alpha^4/8=-1.811\times10^{-4}$ eV, so the spurious shift is about 1650 times this $\alpha^4$ term, and after the crossed box is added the leftover is still about 365 times it. At the physical coupling the unexpanded single exchange is $5.4232\,u=0.34279$ eV, above (7) by $0.003\,u$. The numerical solution of (10) gives $4.6594\,u=0.29451$ eV, below (9) by $0.068\,u$, or 1.4% of the shift. The deficit has the same sign as at the three smaller couplings, where it shrinks with $\alpha$, and terms of order $\alpha L^2\,u$ were dropped in deriving (9); their coefficient is not computed here.

For hydrogen, $m_p=938272089$ eV gives $\mu=510720.8$ eV, a Bohr binding of 13.59829 eV and $u=0.126345$ eV, so (9) gives $4.7271\times0.126345\approx0.60$ eV, up to the dropped terms of order $\alpha L^2u$, the same fraction of the binding. The error does not fall as the nucleus grows heavy. In that limit the correct theory is one particle in a static Coulomb field, whose levels depend on $\alpha^2$ only, and the Feynman-gauge ladder misses this limit at order $\alpha^3\ln\alpha$. The Coulomb-gauge single exchange is that static field, and $\Delta E_\perp$ vanishes as $1/m_2$. The program's output follows.

## Computed results

```
<U> by momentum quadrature = 1.000000 mu alpha^2
transverse exchange = -1.000000 mu^3 alpha^4/(m1 m2)
single, alpha=1e-03, mu/m1=0.5: 7.40815 u, formula 7.40776 u
single, alpha=1e-03, mu/m1=0.001: 7.40777 u, formula 7.40776 u
single, alpha=1e-04, mu/m1=0.5: 9.71038 u, formula 9.71034 u
single, alpha=1e-04, mu/m1=0.001: 9.71034 u, formula 9.71034 u
hard-region constant = 0.693147 u
stretched box = -0.693147 u
ladder, alpha=1e-03: 6.69276 u, formula 6.71461 u
ladder, alpha=1e-04: 9.01292 u, formula 9.01719 u
ladder, alpha=1e-05: 11.31907 u, formula 11.31978 u
ladder coefficient of ln(1/alpha) = 1.0016 u
soft constant of single exchange = -0.193145 u
d1 = -1.238325 u
c_2 = 0.51582 u
c_3 = 0.17566 u
c_4 = 0.08890 u
c_5 = 0.05365 u
50^2 c_50 = 1.0397 u
sum c_n (n>=2) = 1.045177 u
lattice, omega=0.8: instantaneous 1.227838, full H 1.227838, H0 0.657405
lattice, omega=500: violation*omega -1.0770, 2<V e^(ikr)> -1.0793
alpha = 0.007297353, ln(1/alpha) = 4.92024, m_e = 510999.0 eV
Ps: Bohr binding = 6.80285 eV, u = 0.063207 eV
Ps single exchange: 5.4202 u = 0.34260 eV
Ps stretched box: -0.6931 u = -0.04381 eV
Ps ladder, order alpha^3: 4.7271 u = 0.29879 eV
Ps crossed box: -3.6819 u = -0.23272 eV
Ps ladder + crossed box: 1.0452 u = 0.06606 eV
Ps n>=2 crossings: -1.0452 u = -0.06606 eV
Ps single, unexpanded: 5.4232 u = 0.34279 eV
Ps ladder, solved numerically: 4.6594 u = 0.29451 eV
Ps |sum of all pieces| = 1e-07 eV
Ps ladder shift / Bohr binding = 0.0439
Ps ladder shift = 72.25 THz
Ps transverse exchange = -1.811e-04 eV
H: m_p = 938272089 eV, mu = 510720.8 eV
H: Bohr binding = 13.59829 eV, u = 0.126345 eV
H ladder, order alpha^3 = 0.59725 eV
```
